## Appendix: Flux and bulk transport coefficients from the density-gradient expansion

### 1. Premises and conventions

Electrons of mass $m$ and charge $-e$ move in a uniform, unbounded neutral gas of number density $N$. A constant uniform field points along $-z$, so each electron is accelerated along $+z$ by $a=eE/m>0$. All quantities are uniform in the transverse directions. The electrons are so dilute that they do not collide with each other or change the gas. Their distribution $f(z,\mathbf v,t)$ therefore obeys a linear kinetic equation,

$$\partial_t f=\mathcal L f-v_z\,\partial_z f,\qquad \mathcal L f=\mathcal J f-a\,\partial_{v_z}f. \tag{1}$$

The collision operator $\mathcal J$ acts on velocity alone. It changes the number of electrons by ionisation and attachment, with net frequency $\nu_{\rm net}=\nu_{\rm ion}-\nu_{\rm att}$, so that

$$\int \mathcal J f\,d^3v=\int\nu_{\rm net}(v)\,f\,d^3v. \tag{2}$$

The hydrodynamic premise is that $f$ depends on position and time through the density $n(z,t)=\int f\,d^3v$ and its gradients:

$$f=\sum_{k\ge0}f^{(k)}(\mathbf v)\,(-\partial_z)^k n. \tag{3}$$

The series may be differentiated and integrated term by term. Integrating (3) over velocity must return $n$ for any admissible density, hence

$$\int f^{(0)}d^3v=1,\qquad \int f^{(k)}d^3v=0\quad(k\ge1). \tag{4}$$

### 2. The hierarchy and the density equation

Define the velocity integrals

$$S_k=\int\nu_{\rm net}f^{(k)}d^3v,\qquad \Gamma_k=\int v_zf^{(k)}d^3v .$$

Integrating (1) over velocity removes the acceleration term, because $f$ vanishes at large speed. With (2) this gives the density balance $\partial_t n=S-\partial_z\Gamma$, where (3) supplies

$$S=\sum_k S_k(-\partial_z)^kn,\qquad \Gamma=\sum_k\Gamma_k(-\partial_z)^kn .$$

Since $-\partial_z\Gamma$ raises the order of each gradient by one,

$$\partial_t n=\sum_k\omega_k(-\partial_z)^kn,\qquad \omega_0=S_0,\quad \omega_k=S_k+\Gamma_{k-1}\ (k\ge1). \tag{5}$$

The functions $f^{(k)}$ follow by inserting (3) and (5) into (1) and equating the coefficients of $(-\partial_z)^kn$:

$$\mathcal L f^{(k)}+v_zf^{(k-1)}=\sum_{j=0}^{k}\omega_jf^{(k-j)},\qquad f^{(-1)}=0. \tag{6}$$

The flux coefficients are defined by the particle flux, $\Gamma=W_Fn-D_F\,\partial_zn+\dots$, so $W_F=\Gamma_0$ and $D_F=\Gamma_1$. The bulk coefficients are defined by the density equation,

$$\partial_tn=Rn-W_B\,\partial_zn+D_B\,\partial_z^2n+\dots$$

Comparison with (5) yields

$$R=S_0,\qquad W_B=W_F+S_1,\qquad D_B=D_F+S_2. \tag{7}$$

### 3. The coefficients as swarm averages

Consider a localised pulse, for which $n$ and its derivatives, multiplied by any power of $z$, vanish at infinity. Let $\mathcal N=\int n\,dz$, and let

$$\langle A\rangle=\frac1{\mathcal N}\int\!\!\int A\,f\,d^3v\,dz,\qquad z^*=z-\langle z\rangle .$$

Repeated integration by parts gives, for integers $p,k\ge0$,

$$\int z^{p}(-\partial_z)^kn\,dz=\frac{p!}{(p-k)!}\int z^{p-k}n\,dz\quad(k\le p),\qquad 0\quad(k>p). \tag{8}$$

The same rule holds with $z^*$ in place of $z$ at a fixed instant. Applied to (5) with $p=0,1,2$ it gives

$$\frac{d\mathcal N}{dt}=\omega_0\mathcal N,\qquad \frac{d(\mathcal N\langle z\rangle)}{dt}=\mathcal N(\omega_0\langle z\rangle+\omega_1),$$

$$\frac{d(\mathcal N\langle z^2\rangle)}{dt}=\mathcal N(\omega_0\langle z^2\rangle+2\omega_1\langle z\rangle+2\omega_2).$$

Eliminating $d\mathcal N/dt$, and using $\langle z^{*2}\rangle=\langle z^2\rangle-\langle z\rangle^2$,

$$W_B=\frac{d\langle z\rangle}{dt},\qquad D_B=\frac12\frac{d\langle z^{*2}\rangle}{dt}. \tag{9}$$

Gradients beyond second order drop out of these three moments by (8).

The integrals in (7) become averages by the same rule. Because $\langle z^*\rangle=0$,

$$\langle\nu_{\rm net}\rangle=S_0,\quad \langle v_z\rangle=\Gamma_0,\quad \langle z^*\nu_{\rm net}\rangle=S_1,\quad \langle z^*v_z\rangle=\Gamma_1,$$

$$\langle z^{*2}\nu_{\rm net}\rangle=S_0\langle z^{*2}\rangle+2S_2 .$$

Substitution in (7) gives the general result:

$$\boxed{\begin{aligned}R&=\langle\nu_{\rm net}\rangle,\\ W_B&=\langle v_z\rangle+\langle z^*\nu_{\rm net}\rangle,\\ D_B&=\langle z^*v_z\rangle+\tfrac12\left(\langle z^{*2}\nu_{\rm net}\rangle-\langle z^{*2}\rangle\langle\nu_{\rm net}\rangle\right).\end{aligned}} \tag{10}$$

The first terms of $W_B$ and $D_B$ are $W_F$ and $D_F$. If $\nu_{\rm net}$ does not depend on electron energy, it can be taken out of the integrals $S_k$. Then (4) gives $S_k=0$ for $k\ge1$, and bulk and flux coefficients coincide.

### 4. A solvable model with three-body attachment

The process is ${\rm e}+{\rm O_2}+{\rm O_2}\to{\rm O_2^-}+{\rm O_2}$, without ionisation or detachment. The model has these premises:

- The distribution is $f=f_0(v)+f_1(v)\cos\theta$ at each $z$ and $t$, where $\theta$ is the angle between $\mathbf v$ and $+z$.
- The momentum-transfer frequency $\nu_m$ and the energy-relaxation frequency $\nu_\varepsilon$ are constants.
- The anisotropic part is quasi-stationary and is damped by $\nu_m$ alone.
- The attachment frequency is linear in the energy $\varepsilon=mv^2/2$, namely $\nu_{\rm att}=A+g\varepsilon$ with $A,g\ge0$.

Averaging the kinetic equation over angles, and averaging it again after multiplication by $3\cos\theta$, gives

$$\partial_tf_0+\frac v3\partial_zf_1+\frac a{3v^2}\partial_v(v^2f_1)=\frac{\nu_\varepsilon}{2v^2}\partial_v\!\left(v^3f_0+\frac{k_BT}{m}v^2\partial_vf_0\right)-\nu_{\rm att}f_0, \tag{11}$$

$$v\,\partial_zf_0+a\,\partial_vf_0=-\nu_mf_1. \tag{12}$$

The first term on the right of (11) is the model's energy exchange with gas at temperature $T$. It conserves electron number and relaxes the mean energy to $\tfrac32k_BT$ at the rate $\nu_\varepsilon$. The integral of (11) over velocity is the density balance of Section 2, so (7) applies.

The coefficients do not depend on the density profile, so they can be read from $n\propto e^{st-\lambda z}$. For this profile $(-\partial_z)^kn=\lambda^kn$, and therefore $s=R+W_B\lambda+D_B\lambda^2+\dots$ Try $f_0\propto e^{st-\lambda z}e^{-y\varepsilon}$. Equation (12) then gives $f_1=v(\lambda+may)f_0/\nu_m$, and (11) becomes

$$s+\frac{\lambda+may}{3\nu_m}\left[-\frac{2\lambda\varepsilon}{m}+a(3-2y\varepsilon)\right]=\frac{\nu_\varepsilon}2(1-k_BTy)(3-2y\varepsilon)-A-g\varepsilon .$$

Introduce

$$W=\frac a{\nu_m},\qquad \tau=k_BT+\frac{2m\nu_mW^2}{3\nu_\varepsilon}.$$

The terms independent of $\varepsilon$ and those proportional to $\varepsilon$ must balance separately:

$$s=\tfrac32\nu_\varepsilon(1-\tau y)-W\lambda-A, \tag{13}$$

$$\nu_\varepsilon\tau y^2-\left(\nu_\varepsilon-\tfrac43W\lambda\right)y-\left(g-\frac{2\lambda^2}{3m\nu_m}\right)=0. \tag{14}$$

At $\lambda=0$ the root must be positive for $f_0$ to be normalisable. With $b=4W\lambda/(3\nu_\varepsilon)$ and $r=\sqrt{1+4g\tau/\nu_\varepsilon}$, this root continues to

$$2\tau y=1-b+Q,\qquad Q=\sqrt{r^2-2b+b^2-\frac{8\tau\lambda^2}{3m\nu_m\nu_\varepsilon}} .$$

To second order in $\lambda$,

$$Q=r-\frac br+\frac{b^2}{2r}\left(1-\frac1{r^2}\right)-\frac{4\tau\lambda^2}{3m\nu_m\nu_\varepsilon r}.$$

Equation (13) reads $s=\tfrac34\nu_\varepsilon(1+b-Q)-W\lambda-A$, and $\tfrac34\nu_\varepsilon b=W\lambda$ cancels the drift term. The remaining powers of $\lambda$ give

$$R=-A-\tfrac34\nu_\varepsilon(r-1),\qquad W_B=\frac Wr,$$

$$D_B=\frac1{m\nu_mr}\left[k_BT+\frac{\tau-k_BT}{r^2}\right]. \tag{15}$$

The last form uses $2W^2/(3\nu_\varepsilon)=(\tau-k_BT)/(m\nu_m)$.

For the flux, $\langle v^2\rangle=3/(my)$ at given $\lambda$, so the flux per electron is $(\lambda+may)\langle v^2\rangle/(3\nu_m)=W+\lambda/(m\nu_my)$. Its terms of order zero and one are

$$W_F=W,\qquad D_F=\frac{2\tau}{(1+r)m\nu_m}. \tag{16}$$

For $g=0$ one has $r=1$, and (15) and (16) agree as Section 3 requires. For $g>0$ the bulk drift is slower than the flux drift. The reason lies in the first-order change of $2\tau y$, which is $-b(1+1/r)$: where the density falls towards $+z$, at the front of the pulse, $y$ is smaller and the mean energy $3/(2y)$ is larger. Attachment then removes electrons at a higher rate at the front than at the rear, and $\langle z^*\nu_{\rm net}\rangle<0$.

### 5. Numerical illustration at 1 Td and 1 atm

The gas is at 1 atm and 300 K, and the ideal-gas law gives $N=$ 2.45 × 10¹⁹ cm$^{-3}$. The reduced field is $E/N=$ 1 Td, with 1 Td $=10^{-21}$ V m$^2$, so $E=$ 24.5 kV/m.

The frequencies are $\nu_m=k_mN$, $\nu_\varepsilon=k_\varepsilon N$, $A=\kappa_0N^2$ and $g=\kappa_1N^2$. Their coefficients are assumed parameters of the model gas, not data for oxygen:

| Assumed parameter | Value |
|---|---|
| $k_m$ | 3 × 10⁻⁸ cm$^3$/s |
| $k_\varepsilon$ | 5 × 10⁻¹¹ cm$^3$/s |
| $\kappa_0$ | 5 × 10⁻³¹ cm$^6$/s |
| $\kappa_1$ | 5 × 10⁻³⁰ cm$^6$/(s eV) |

These give $\tau=$ 0.104 eV, $g\tau/\nu_\varepsilon=$ 0.254 and $r=$ 1.42. The mean electron energy in a uniform density is $3\tau/(1+r)=$ 0.129 eV, below the value $3\tau/2=$ 0.156 eV for $g=0$. Equations (15) and (16) yield:

| Coefficient | Flux | Bulk |
|---|---|---|
| Drift velocity (m/s) | 5860 | 4130 |
| Longitudinal diffusion coefficient (cm$^2$/s) | 206 | 109 |

The net production frequency is $R=$ −6.85 × 10⁸ s$^{-1}$, negative because electrons are lost. The correlation term in the drift velocity is $\langle z^*\nu_{\rm net}\rangle=W_B-W_F=$ −1740 m/s, so the centre of the model pulse moves at 70.4 % of the mean electron velocity.

At fixed $E/N$ and $T$, $W$ and $\tau$ do not depend on $N$, whereas $r^2-1=4\kappa_1N\tau/k_\varepsilon$ is proportional to $N$. In this model the flux drift velocity is therefore independent of pressure, while the bulk drift velocity falls as the pressure rises.